# The Min-Max Principle and the Interlacing of Rayleigh-Ritz Roots: a program that tests the result

```python
"""
Min-max principle and interlacing of Rayleigh-Ritz roots.

Result under test: for a self-adjoint H bounded below, the k-th root of
H c = E S c in any trial space is an upper bound to the k-th eigenvalue of H
below the essential spectrum (or to the bottom of that spectrum, if there is
no k-th eigenvalue below it). Adding one trial function interlaces the roots:
    E_k(M+1) <= E_k(M) <= E_{k+1}(M+1).

Model (atomic units, unit mass): H = -1/2 d^2/dx^2 - nu(nu+1)/2 sech^2(x).
Essential spectrum: [0, infinity). Bound levels: -(nu-n)^2/2 for n < nu.
M is the number of trial functions; S is their overlap matrix.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.linalg import eigh, null_space
from scipy.optimize import brentq, minimize

nu = 2.5
depth = nu * (nu + 1) / 2


def potential(x):
    return -depth / np.cosh(x) ** 2


# Exact levels: closed formula against direct integration of the equation
formula_levels = np.array([-(nu - n) ** 2 / 2 for n in range(3)])
x_far = 15.0


def shoot(energy):
    """Return psi(0), psi'(0) of the solution decaying to the left."""
    kappa = np.sqrt(-2 * energy)
    sol = solve_ivp(lambda x, y: [y[1], 2 * (potential(x) - energy) * y[0]],
                    (-x_far, 0.0), [1.0, kappa], method="DOP853",
                    rtol=1e-11, atol=1e-12)
    return sol.y[:, -1] * np.exp(-kappa * x_far)


scan = np.linspace(-depth + 0.05, -0.02, 40)
boundary = np.array([shoot(e) for e in scan])
shot_levels = []
for component in (0, 1):          # odd states: psi(0)=0; even: psi'(0)=0
    for i in range(len(scan) - 1):
        if boundary[i, component] * boundary[i + 1, component] < 0:
            shot_levels.append(brentq(lambda e: shoot(e)[component],
                                      scan[i], scan[i + 1], xtol=1e-12))
shot_levels = np.sort(shot_levels)
assert len(shot_levels) == 3
assert np.allclose(shot_levels, formula_levels, atol=1e-7, rtol=0)

# Zeros of the zero-energy solution that stays bounded as x -> -infinity
# count all negative eigenvalues
zero_energy = solve_ivp(lambda x, y: [y[1], 2 * potential(x) * y[0]],
                        (-x_far, x_far), [1.0, 0.0], method="DOP853",
                        t_eval=np.linspace(-x_far, x_far, 3001),
                        rtol=1e-10, atol=1e-12).y[0]
zero_count = int(np.sum(zero_energy[:-1] * zero_energy[1:] < 0))
assert zero_count == 3

# Nonorthogonal Gaussian trial functions exp(-(x-c)^2/2)
centres = np.array([0, 1, -1, 2, -2, 3, -3, 4, -4, 5, -5, 6], dtype=float)
dx = 0.02
x = np.arange(-20, 20 + dx / 2, dx)
shift = x[None, :] - centres[:, None]
g = np.exp(-shift ** 2 / 2)
dg = -shift * g
S = g @ g.T * dx
H = 0.5 * dg @ dg.T * dx + (g * potential(x)) @ g.T * dx
distance = centres[:, None] - centres[None, :]
assert np.allclose(S, np.sqrt(np.pi) * np.exp(-distance ** 2 / 4), atol=1e-11)

M_max = len(centres)
roots = [eigh(H[:M, :M], S[:M, :M], eigvals_only=True)
         for M in range(1, M_max + 1)]
round_off = 1e-9
for E in roots:
    n_bound = min(3, len(E))
    assert np.all(E[:n_bound] >= shot_levels[:n_bound] - 1e-8)
    assert np.all(E[3:] >= -round_off)
for old, new in zip(roots[:-1], roots[1:]):
    assert np.all(new[:-1] <= old + round_off)
    assert np.all(old <= new[1:] + round_off)
first_negative = [next(M for M, E in enumerate(roots, 1)
                       if len(E) > k and E[k] < 0) for k in range(3)]

# Min-max and max-min for the second root by direct optimization, M = 4
H4, S4 = H[:4, :4], S[:4, :4]
second_root = roots[3][1]
rng = np.random.default_rng(7)


def subspace_maximum(params):
    C = np.vstack([np.eye(2), params.reshape(2, 2)])
    return eigh(C.T @ H4 @ C, C.T @ S4 @ C, eigvals_only=True)[-1]


def constrained_minimum(constraint, Hmat, Smat):
    Z = null_space(constraint.reshape(1, -1))
    return eigh(Z.T @ Hmat @ Z, Z.T @ Smat @ Z, eigvals_only=True)[0]


minmax_runs = [minimize(subspace_maximum, rng.normal(size=4)).fun
               for _ in range(12)]
maxmin_runs = [-minimize(lambda p: -constrained_minimum(p, H4, S4),
                         rng.normal(size=4)).fun for _ in range(12)]
minmax_value, maxmin_value = min(minmax_runs), max(maxmin_runs)
assert minmax_value >= second_root - round_off
assert maxmin_value <= second_root + round_off
assert abs(minmax_value - second_root) < 1e-6
assert abs(maxmin_value - second_root) < 1e-6

# Sine functions on [-L, L], continued by zero: fourth root tends to zero
half_lengths = [10, 20, 40]
sine_roots = []
for L in half_lengths:
    n_sines = 4 * L
    n_cells = 40 * L
    xs = np.linspace(-L, L, n_cells + 1)
    k = np.arange(1, n_sines + 1) * np.pi / (2 * L)
    sines = np.sin(k[:, None] * (xs[None, :] + L)) / np.sqrt(L)
    Hs = np.diag(k ** 2 / 2) + (sines * potential(xs)) @ sines.T * (2 * L / n_cells)
    sine_roots.append(eigh(Hs, eigvals_only=True)[:4])
sine_roots = np.array(sine_roots)
assert np.all(sine_roots[:, :3] >= shot_levels - 1e-8)
assert np.all(np.abs(sine_roots[-1, :3] - shot_levels) < 1e-4)
fourth = sine_roots[:, 3]
assert np.all(fourth > 0) and np.all(fourth[1:] < 0.5 * fourth[:-1])
assert fourth[-1] < 0.005

# Orthogonality to a poor ground state gives no upper bound on the second level
poor_energy = H[1, 1] / S[1, 1]
false_second = constrained_minimum(S[1], H, S)
assert poor_energy > shot_levels[0]
assert shot_levels[0] < false_second < shot_levels[1] - 0.01

print("All energies in hartree, lengths in bohr")
print(f"nu = {nu}, well depth = {depth:.4f}")
for n in range(3):
    print(f"level {n+1}: formula {formula_levels[n]:.6f}, "
          f"shooting {shot_levels[n]:.6f}")
print(f"zeros of zero-energy solution bounded as x -> -infinity (number): {zero_count}")
print("Gaussian centres in order added:", centres.astype(int).tolist())
print("Ritz roots: M, E1, E2, E3, E4")
for M, E in enumerate(roots, 1):
    print(f"{M:2d} " + " ".join(f"{e:11.6f}" for e in E[:4]))
print("errors of E1, E2, E3 at largest M:",
      " ".join(f"{e:.2e}" for e in roots[-1][:3] - formula_levels))
print("smallest M with E1, E2, E3 negative:", first_negative)
print(f"M=4 second root from matrix problem: {second_root:.6f}")
print(f"M=4 min-max by optimization:         {minmax_value:.6f}")
print(f"M=4 max-min by optimization:         {maxmin_value:.6f}")
print("Sine basis: L, number of sines, E1, E2, E3, E4")
for L, E in zip(half_lengths, sine_roots):
    print(f"{L:2d} {4*L:3d} " + " ".join(f"{e:11.6f}" for e in E))
print(f"energy of Gaussian centred at {centres[1]:.0f}: {poor_energy:.6f}")
print(f"lowest energy orthogonal to it (M={M_max}): {false_second:.6f}")
print(f"its distance below true level 2: {shot_levels[1]-false_second:.6f}")
print("tests ok")
```

Printed output:

```
All energies in hartree, lengths in bohr
nu = 2.5, well depth = 4.3750
level 1: formula -3.125000, shooting -3.125000
level 2: formula -1.125000, shooting -1.125000
level 3: formula -0.125000, shooting -0.125000
zeros of zero-energy solution bounded as x -> -infinity (number): 3
Gaussian centres in order added: [0, 1, -1, 2, -2, 3, -3, 4, -4, 5, -5, 6]
Ritz roots: M, E1, E2, E3, E4
 1   -2.927666
 2   -2.957704   -0.677153
 3   -3.044875   -0.852652    0.003938
 4   -3.057443   -0.893094   -0.004584    0.562193
 5   -3.080785   -0.918496   -0.013766    0.412500
 6   -3.086254   -0.951750   -0.048214    0.344842
 7   -3.094126   -0.974879   -0.089471    0.301664
 8   -3.096820   -0.986941   -0.089800    0.195472
 9   -3.100159   -0.996898   -0.090161    0.158649
10   -3.101579   -1.003317   -0.095541    0.137359
11   -3.103190   -1.009040   -0.101213    0.123315
12   -3.103972   -1.012372   -0.101213    0.097732
errors of E1, E2, E3 at largest M: 2.10e-02 1.13e-01 2.38e-02
smallest M with E1, E2, E3 negative: [1, 2, 4]
M=4 second root from matrix problem: -0.893094
M=4 min-max by optimization:         -0.893094
M=4 max-min by optimization:         -0.893094
Sine basis: L, number of sines, E1, E2, E3, E4
10  40   -3.124965   -1.124935   -0.124854    0.052323
20  80   -3.124965   -1.124921   -0.124940    0.012539
40 160   -3.124964   -1.124912   -0.124939    0.003103
energy of Gaussian centred at 1: -1.799947
lowest energy orthogonal to it (M=12): -1.936367
its distance below true level 2: 0.811367
tests ok
```
